# Correcting superlattice band offsets for electron and hole confinement: test program

```python
"""Band offset from layer-resolved onsets of a type-I superlattice.

Result under test, for each carrier separately:
    V = D + e(V) - d(V),   dD/dV = PB2 - PB1 > 0   (unique inversion)
V   true offset between bulk edges (barrier height seen by the carrier)
e   bottom of miniband 1 above the well edge (well-layer onset)
d   bottom of miniband 2 above the barrier edge (barrier-layer onset)
D   apparent offset = (V + d) - e
PBn probability in the barrier layer for the bottom state of miniband n
Guaranteed, with d > 0, for V < Vmax = pi^2 hbar^2 / (2 mw a^2) and barrier
mass mb >= mw; sufficient, not necessary, conditions for unique inversion.
Energies in eV, lengths in nm, masses in free-electron masses.
Hole energies are counted downwards from the well valence edge.
The closed equations are compared with a finite-volume diagonalization.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq

HB = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # hbar^2/2m0, eV nm^2


def grid_states(phase, V, a, b, mw, mb, n=600):
    """Two lowest Bloch states: energies and barrier-layer weights."""
    length = a + b
    h = length / n
    n_well = round(a / h)
    assert abs(n_well * h - a) < 1e-9, "interface must fall on a cell face"
    in_barrier = np.arange(n) >= n_well
    mass = np.where(in_barrier, mb, mw)
    face_mass = 0.5 * (mass + np.roll(mass, -1))
    hop = HB / (h**2 * face_mass)
    real_case = abs(np.sin(phase)) < 1e-12
    ham = np.zeros((n, n), dtype=float if real_case else complex)
    idx = np.arange(n)
    ham[idx, idx] = V * in_barrier + hop + np.roll(hop, 1)
    ham[idx[:-1], idx[1:]] = -hop[:-1]
    ham[idx[1:], idx[:-1]] = -hop[:-1]
    wrap = np.cos(phase) if real_case else np.exp(1j * phase)
    ham[n - 1, 0] = -hop[-1] * wrap
    ham[0, n - 1] = -hop[-1] * np.conj(wrap)
    energy, vec = eigh(ham, subset_by_index=[0, 1])
    weight = np.sum(np.abs(vec[in_barrier, :])**2, axis=0)
    return energy, weight


def grid_onsets(V, a, b, mw, mb, n=600):
    """Bottoms of minibands 1 and 2, their barrier weights, top of band 1."""
    e_per, w_per = grid_states(0.0, V, a, b, mw, mb, n)
    e_anti, w_anti = grid_states(np.pi, V, a, b, mw, mb, n)
    return e_per[0], e_anti[1], w_per[0], w_anti[1], e_anti[0]


def v_max(a, mw):
    return HB * np.pi**2 / (mw * a**2)


def closed_onsets(V, a, b, mw, mb, inv_gap_w=0.0, inv_gap_b=0.0):
    """Roots of the parity-resolved matching conditions, pole-free form.
    inv_gap_* = 1/gap switches on a two-band energy-dependent mass."""
    def masses(E):
        return mw * (1 + E * inv_gap_w), mb * (1 + (E - V) * inv_gap_b)

    def even_periodic(E):
        m1, m2 = masses(E)
        k = np.sqrt(m1 * E / HB)
        kap = np.sqrt(m2 * max(V - E, 0.0) / HB)
        return (k / m1 * np.sin(k * a / 2) * np.cosh(kap * b / 2)
                - kap / m2 * np.cos(k * a / 2) * np.sinh(kap * b / 2))

    def odd_antiperiodic(E):
        m1, m2 = masses(E)
        k = np.sqrt(m1 * E / HB)
        q = np.sqrt(m2 * max(E - V, 0.0) / HB)
        return (k / m1 * np.cos(k * a / 2) * np.cos(q * b / 2)
                - q / m2 * np.sin(k * a / 2) * np.sin(q * b / 2))

    top = min(V + HB * np.pi**2 / (mb * b**2), v_max(a, mw))
    first = brentq(even_periodic, 0.0, V, xtol=1e-15)
    second = brentq(odd_antiperiodic, V, top, xtol=1e-15)
    return first, second


def apparent(V, *cell):
    first, second = closed_onsets(V, *cell)
    return second - first


def recover(reading, *cell):
    """True offset from an apparent one; cell = (a, b, mw, mb)."""
    upper = 0.999 * v_max(cell[0], cell[2])
    return brentq(lambda V: apparent(V, *cell) - reading, 1e-6, upper)


# Rough typical values, regime of ZnSe wells with ZnMgSSe barriers
a, b = 2.0, 4.0
share = b / (a + b)
gap_well = 2.7
carriers = {"electron": (0.20, 0.16, 0.20), "heavy hole": (0.10, 0.60, 0.70)}
lh_mw, lh_mb = 0.15, 0.17
gap_barrier = gap_well + sum(c[0] for c in carriers.values())

print(f"well width {a:.1f} nm, barrier width {b:.1f} nm, b/L = {share:.4f}")
print(f"bulk gaps: well {gap_well:.2f} eV, barrier {gap_barrier:.2f} eV")
out = {}
for name, (V, mw, mb) in carriers.items():
    cell = (a, b, mw, mb)
    E1, E2, PB1, PB2, top1 = grid_onsets(V, *cell)
    f1, f2 = closed_onsets(V, *cell)
    # closed equations against diagonalization
    assert abs(E1 - f1) < 2e-5 and abs(E2 - f2) < 2e-5
    d_bound = HB * np.pi**2 / (mb * b**2)
    assert 0 < E2 - V < d_bound
    # miniband bottoms sit at zone centre (band 1) and zone edge (band 2)
    scan = np.array([grid_states(p, V, *cell, n=240)[0]
                     for p in np.linspace(0, np.pi, 7)])
    assert np.argmin(scan[:, 0]) == 0 and np.argmin(scan[:, 1]) == 6
    # slopes of the closed roots against grid probabilities
    s = 1e-4
    up, down = closed_onsets(V + s, *cell), closed_onsets(V - s, *cell)
    slope1, slope2 = [(u - w) / (2 * s) for u, w in zip(up, down)]
    assert abs(slope1 - PB1) < 2e-4 and abs(slope2 - PB2) < 2e-4
    # layer assignment and monotonic reading, sampled from 0.05 to 0.97 Vmax
    vm = v_max(a, mw)
    D_scan = []
    for frac in np.linspace(0.05, 0.97, 8):
        g1, g2, w1, w2, _ = grid_onsets(frac * vm, *cell, n=300)
        assert 0 < w1 < share < w2 < 1
        D_scan.append(g2 - g1)
    assert np.all(np.diff(D_scan) > 0)
    # blind inversion: readings from the grid, offset from closed equations
    D = E2 - E1
    V_rec = recover(D, *cell)
    assert abs(V_rec - V) < 2e-4
    # fixed-point iteration starting from the uncorrected reading
    guess, history = D, []
    for _ in range(200):
        new = D + guess - apparent(guess, *cell)
        history.append(new)
        if abs(new - guess) < 1e-8:
            break
        guess = new
    assert abs(history[-1] - V_rec) < 1e-6
    steps = 1 + next(i for i, v in enumerate(history) if abs(v - V_rec) < 1e-3)
    # false reading at zero offset, and value where reading equals truth
    z1, z2, _, _, _ = grid_onsets(0.0, *cell)
    D_zero = apparent(1e-6, *cell)
    assert D_zero > 0 and abs(D_zero - (z2 - z1)) < 2e-5
    V_cross = brentq(lambda v: apparent(v, *cell) - v, 1e-6, 0.999 * vm)
    c1, c2, _, _, _ = grid_onsets(V_cross, *cell)
    assert abs(c2 - c1 - V_cross) < 4e-5
    for test_V, sign in ((0.5 * V_cross, 1), (0.5 * (V_cross + vm), -1)):
        t1, t2, _, _, _ = grid_onsets(test_V, *cell)
        assert sign * (t2 - t1 - test_V) > 0
    # sensitivity of the recovered offset to model inputs
    mass_err = recover(D, a, b, 0.9 * mw, 0.9 * mb) - V_rec
    ml = 0.28
    ml_err = recover(apparent(V, a + ml, b - ml, mw, mb), *cell) - V
    out[name] = dict(D=D, corr=V_rec - D, V=V_rec, E1=E1, E2=E2)

    print(f"[{name}] true offset {V*1e3:.0f} meV, mw {mw:.2f}, mb {mb:.2f} m0")
    print(f"  d positive below Vmax {vm*1e3:.1f} meV")
    print(f"  well onset e {E1*1e3:.2f} meV, barrier onset {E2*1e3:.2f} meV")
    print(f"  barrier shift d {(E2-V)*1e3:.2f} meV, bound {d_bound*1e3:.1f} meV")
    print(f"  miniband 1 width {(top1-E1)*1e3:.2f} meV")
    print(f"  barrier weights PB1 {PB1:.4f}, PB2 {PB2:.4f}")
    print(f"  apparent offset D {D*1e3:.2f} meV, e-d {(E1-E2+V)*1e3:.2f} meV")
    print(f"  offset recovered from D {V_rec*1e3:.2f} meV")
    print(f"  first iterate {history[0]*1e3:.2f} meV; {steps} steps to 1 meV")
    print(f"  error amplification, two onsets {1/(PB2-PB1):.3f}")
    print(f"  well-only reading V-e {(V-E1)*1e3:.2f} meV,"
          f" amplification {1/(1-PB1):.3f}")
    print(f"  false reading at zero offset {D_zero*1e3:.2f} meV")
    print(f"  reading equals truth at V = {V_cross*1e3:.2f} meV")
    print(f"  offset change, masses 10% too small {mass_err*1e3:+.2f} meV")
    print(f"  offset error, well {ml:.2f} nm wider {ml_err*1e3:+.2f} meV")

# Gap-difference check needs both carriers
el, ho = out["electron"], out["heavy hole"]
raw = el["D"] + ho["D"]
both = el["V"] + ho["V"]
assert abs(both - (gap_barrier - gap_well)) < 4e-4
print(f"bulk gap difference {(gap_barrier-gap_well)*1e3:.1f} meV")
print(f"sum of readings: uncorrected {raw*1e3:.1f} meV")
print(f"  electrons only corrected {(raw+el['corr'])*1e3:.1f} meV")
print(f"  holes only corrected {(raw+ho['corr'])*1e3:.1f} meV")
print(f"  both corrected {both*1e3:.1f} meV")
print(f"well-layer gap in superlattice {gap_well+el['E1']+ho['E1']:.4f} eV")

# Well wide enough that V exceeds Vmax: d turns negative, which by itself
# does not rule out recovering the offset from the two onsets
Ve, mwe, mbe = carriers["electron"]
wide = 4.0
assert Ve > v_max(wide, mwe)
_, wide_E2, _, _, _ = grid_onsets(Ve, wide, b, mwe, mbe)
assert wide_E2 < Ve
print(f"{wide:.0f} nm well: Vmax {v_max(wide, mwe)*1e3:.1f} meV,"
      f" electron d {(wide_E2-Ve)*1e3:.2f} meV")
# Failure case: lighter barrier and small offset reverse the zone-edge order
flip_V, flip_mw, flip_mb = 0.005, 0.20, 0.10
_, flip_w = grid_states(np.pi, flip_V, a, b, flip_mw, flip_mb)
assert flip_w[0] > share > flip_w[1]
print(f"reversed case V {flip_V*1e3:.0f} meV, mw {flip_mw:.2f}, mb {flip_mb:.2f}:"
      f" edge weights {flip_w[0]:.3f}, {flip_w[1]:.3f}")

# Sizes of neglected effects
np1, np2 = closed_onsets(Ve, a, b, mwe, mbe, 1 / gap_well, 1 / gap_barrier)
np_err = recover(np2 - np1, a, b, mwe, mbe) - Ve
print(f"nonparabolic electron: e {np1*1e3:.2f} meV,"
      f" offset error {np_err*1e3:+.2f} meV")
lh1, lh2, _, _, _ = grid_onsets(carriers["heavy hole"][0], a, b, lh_mw, lh_mb)
assert lh1 > ho["E1"] and lh2 > ho["E2"]
print(f"light hole mw {lh_mw:.2f}, mb {lh_mb:.2f} m0:"
      f" onsets {lh1*1e3:.2f} and {lh2*1e3:.2f} meV")
strain, shear_pot, c_ratio = 0.003, 1.2, 0.6  # rough typical values
split = 2 * shear_pot * strain * (1 + 2 * c_ratio)
print(f"rough strain {strain:.3f}, shear potential {shear_pot:.1f} eV,"
      f" C12/C11 {c_ratio:.1f}")
print(f"  heavy-light strain splitting {split*1e3:.1f} meV")
print(f"thermal energy at 300 K {const.k*300/const.e*1e3:.1f} meV")
print("done: every assertion held")
```

Output:

```
well width 2.0 nm, barrier width 4.0 nm, b/L = 0.6667
bulk gaps: well 2.70 eV, barrier 3.00 eV
[electron] true offset 200 meV, mw 0.16, mb 0.20 m0
  d positive below Vmax 587.5 meV
  well onset e 103.07 meV, barrier onset 247.79 meV
  barrier shift d 47.79 meV, bound 117.5 meV
  miniband 1 width 16.02 meV
  barrier weights PB1 0.3748, PB2 0.9281
  apparent offset D 144.72 meV, e-d 55.28 meV
  offset recovered from D 200.00 meV
  first iterate 173.64 meV; 6 steps to 1 meV
  error amplification, two onsets 1.807
  well-only reading V-e 96.93 meV, amplification 1.599
  false reading at zero offset 59.40 meV
  reading equals truth at V = 91.65 meV
  offset change, masses 10% too small -7.59 meV
  offset error, well 0.28 nm wider +9.76 meV
[heavy hole] true offset 100 meV, mw 0.60, mb 0.70 m0
  d positive below Vmax 156.7 meV
  well onset e 41.91 meV, barrier onset 108.68 meV
  barrier shift d 8.68 meV, bound 33.6 meV
  miniband 1 width 1.67 meV
  barrier weights PB1 0.2372, PB2 0.8852
  apparent offset D 66.77 meV, e-d 33.23 meV
  offset recovered from D 100.00 meV
  first iterate 87.41 meV; 4 steps to 1 meV
  error amplification, two onsets 1.543
  well-only reading V-e 58.09 meV, amplification 1.311
  false reading at zero offset 16.33 meV
  reading equals truth at V = 25.00 meV
  offset change, masses 10% too small -0.45 meV
  offset error, well 0.28 nm wider +1.49 meV
bulk gap difference 300.0 meV
sum of readings: uncorrected 211.5 meV
  electrons only corrected 266.8 meV
  holes only corrected 244.7 meV
  both corrected 300.0 meV
well-layer gap in superlattice 2.8450 eV
4 nm well: Vmax 146.9 meV, electron d -19.97 meV
reversed case V 5 meV, mw 0.20, mb 0.10: edge weights 0.908, 0.339
nonparabolic electron: e 103.29 meV, offset error -7.95 meV
light hole mw 0.15, mb 0.17 m0: onsets 59.98 and 160.52 meV
rough strain 0.003, shear potential 1.2 eV, C12/C11 0.6
  heavy-light strain splitting 15.8 meV
thermal energy at 300 K 25.9 meV
done: every assertion held
```
